# Generalized unitarity with evanescent channels: two derivations

Suppose an electron level couples to a wire through a transverse mode that cannot propagate at the level's energy. A single evanescent wave carries no current, so a calculation that discards such waves gives the level an infinite lifetime. Keeping them but imposing $S^\dagger S=1$ on all channels is no better, because it forbids reflection amplitudes larger than one, which closed channels can have. In fact the level decays: its evanescent tail reaches a scatterer, which converts part of it into propagating waves. For an evanescent wave of given strength, the total current that leaves is fixed by the imaginary part of one number, the amplitude with which that wave is reflected into itself.

## Channels and amplitudes

A scatterer of finite extent is joined to straight leads. The Schrödinger equation is

$$-C\nabla^2\psi+V\psi=E\psi,\qquad C=\frac{\hbar^2}{2m}.$$

Here $V$ is Hermitian and vanishes in the leads. It may be a matrix acting on spin, provided that $\psi^\dagger V\psi$ is real at each point. In each lead, $x\ge0$ is measured outward from the scatterer's edge. The wave function vanishes on the side walls, and the transverse modes $\chi_n$ are orthonormal with thresholds $E_n$. A channel $n$ means a lead together with a mode, and with a spin state if $V$ acts on spin. Its wave number is

$$k_n=\sqrt{(E-E_n)/C}.$$

The channel is open if $k_n>0$ and closed if $k_n=i\kappa_n$ with $\kappa_n>0$. Its longitudinal wave function is written

$$\psi_n(x)=\frac{a_ne^{-ik_nx}+b_ne^{ik_nx}}{\sqrt{|k_n|}} .\tag{1}$$

In an open channel $a_n$ multiplies the incoming wave and $b_n$ the outgoing one. In a closed channel these become $a_ne^{\kappa_nx}$ and $b_ne^{-\kappa_nx}$. The first grows outward, as does the field between a distant source and the scatterer; the second is the scatterer's response. The matrix $S$, defined by $b=Sa$, covers all channels. Its blocks carry the labels $o$ (open) and $c$ (closed), with the output label first. The energy is taken away from every threshold, where (1) is singular, and from every pole of $S$, where a response exists without an input.

The result to be derived is

$$S_{oo}^\dagger S_{oo}=1,\qquad S_{oc}=iS_{oo}S_{co}^\dagger,\qquad \frac{S_{cc}-S_{cc}^\dagger}{i}=S_{oc}^\dagger S_{oc}.\tag{2}$$

The diagonal of the last relation reads, for a closed channel $n$,

$$2\,\mathrm{Im}\,S_{nn}=\sum_{m\ \rm open}|S_{mn}|^2 .\tag{3}$$

## First derivation: conservation of current

Multiply the Schrödinger equation by $\psi^\dagger$ from the left and take the imaginary part. Since $\psi^\dagger V\psi$ and $E|\psi|^2$ are real, $\mathrm{Im}(\psi^\dagger\nabla^2\psi)=0$. Since $\nabla\psi^\dagger\cdot\nabla\psi$ is real too, this is the same as

$$\nabla\cdot\mathrm{Im}(\psi^\dagger\nabla\psi)=0 .$$

Integrate over the scatterer and apply the divergence theorem. The side walls contribute nothing, because $\psi$ vanishes there. At the lead edges, orthonormality of the $\chi_n$ removes products of different modes, which leaves

$$\sum_nF_n=0,\qquad F_n=\mathrm{Im}(\psi_n^*\psi_n').$$

The probability current in a channel is $(\hbar/m)F_n=(2C/\hbar)F_n$.

For an open channel, (1) gives

$$\psi_n^*\psi_n'=i\,(a_n^*e^{ik_nx}+b_n^*e^{-ik_nx})(b_ne^{ik_nx}-a_ne^{-ik_nx}).$$

The product of brackets is $|b_n|^2-|a_n|^2$ plus $a_n^*b_ne^{2ik_nx}-b_n^*a_ne^{-2ik_nx}$. The last two terms are a number minus its conjugate, hence imaginary; multiplied by $i$ they become real and drop out. Thus $F_n=|b_n|^2-|a_n|^2$.

For a closed channel,

$$\psi_n^*\psi_n'=(a_n^*e^{\kappa_nx}+b_n^*e^{-\kappa_nx})(a_ne^{\kappa_nx}-b_ne^{-\kappa_nx}).$$

The squared terms are real. The cross terms are $b_n^*a_n-a_n^*b_n$, whose imaginary part is $-2\,\mathrm{Im}(a_n^*b_n)$. Therefore

$$F_n=-2\,\mathrm{Im}(a_n^*b_n).$$

Either exponential alone carries no current. Together they carry one, set by their relative phase and independent of $x$. It flows toward the scatterer when $\mathrm{Im}(a_n^*b_n)>0$.

Let $P_o$ and $P_c$ project on the open and closed channels. Because $-2\,\mathrm{Im}\,z=i(z-z^*)$, the sum of all fluxes is

$$b^\dagger P_ob-a^\dagger P_oa+i\,(a^\dagger P_cb-b^\dagger P_ca)=0 .$$

Inserting $b=Sa$ gives $a^\dagger Qa=0$ with

$$Q=S^\dagger P_oS-P_o+i\,(P_cS-S^\dagger P_c).$$

This $Q$ is Hermitian, and $a$ is arbitrary. A Hermitian matrix whose quadratic form vanishes for every vector has only zero eigenvalues, so $Q=0$. Its blocks are as follows.

- Open–open: both terms with $P_c$ vanish, so $S_{oo}^\dagger S_{oo}=1$.
- Open–closed: $P_cS$ has no open row, and the open–closed block of $S^\dagger$ is $S_{co}^\dagger$. Hence $S_{oo}^\dagger S_{oc}-iS_{co}^\dagger=0$. The matrix $S_{oo}$ is square and finite, so $S_{oo}S_{oo}^\dagger=1$ as well, and multiplication by $S_{oo}$ gives $S_{oc}=iS_{oo}S_{co}^\dagger$.
- Closed–closed: $S_{oc}^\dagger S_{oc}+i(S_{cc}-S_{cc}^\dagger)=0$, which is the third relation in (2).

The second relation also gives

$$S_{oc}^\dagger S_{oc}=(-iS_{co}S_{oo}^\dagger)(iS_{oo}S_{co}^\dagger)=S_{co}S_{co}^\dagger .\tag{4}$$

On the diagonal, the total strength with which closed channel $n$ feeds the open channels equals the total strength with which they feed it. Time-reversal symmetry was not used.

## Second derivation: completeness of the scattering states

The same relations follow from the spectrum of $H=-C\nabla^2+V$, without evaluating a current. Let $\phi_m$ be the state at energy $E$ with unit input in open channel $m$ and no other input. In channel $n$ it is

$$\phi_{m,n}(x)=\frac{\delta_{nm}e^{-ik_nx}+S_{nm}e^{ik_nx}}{\sqrt{|k_n|}} .\tag{5}$$

Its normalization follows from wave packets. Superpose the states $\sqrt{k_m}\,\phi_m$ with a smooth weight $f(k_m)$. In the distant past the outgoing and evanescent parts have dispersed to nothing, and the packet is the incoming wave $\int f(k)e^{-ikx}dk$, far out in lead $m$. Its norm is $2\pi\int|f|^2dk$. Packets from different channels are orthogonal then, and time evolution preserves inner products. The states $\sqrt{k_m}\,\phi_m$ are therefore orthogonal with norm $2\pi\delta(k-k')$.

Assume that these states and the bound states are complete. The continuous part of the identity is $\sum_m\int\frac{dk_m}{2\pi}\,k_m\,\phi_m\phi_m^\dagger$. With $dE=2Ck_m\,dk_m$ this becomes $\sum_m\int dE\,\phi_m\phi_m^\dagger/(4\pi C)$. Hence, if $E$ is not a bound-state energy,

$$\delta(E-H)=\frac1{4\pi C}\sum_{m\ \rm open}\phi_m\phi_m^\dagger .$$

The retarded Green function is $G=(E-H+i0)^{-1}$. Since $(u+i0)^{-1}-(u-i0)^{-1}=-2\pi i\,\delta(u)$,

$$i(G-G^\dagger)=2\pi\,\delta(E-H)=\frac1{2C}\sum_{m\ \rm open}\phi_m\phi_m^\dagger .\tag{6}$$

Next, $G$ is expressed through $S$. A unit point source at $x'$ in channel $n'$ of an endless lead would produce

$$g(x)=\frac{e^{ik_{n'}|x-x'|}}{2iCk_{n'}},$$

since $Cg''+Ck_{n'}^2g=\delta(x-x')$ demands a jump $1/C$ in the slope. For $x<x'$ this is an input with amplitude

$$a_{n'}=\frac{\sqrt{|k_{n'}|}\,e^{ik_{n'}x'}}{2iCk_{n'}} .$$

The returning wave passes the source without reflection, because a given source term does not alter the homogeneous equation. So the full Green function is $g$, present if $n=n'$, plus $S_{nn'}a_{n'}e^{ik_nx}/\sqrt{|k_n|}$.

Take both channels closed. With $k=i\kappa$ the input is $a_{n'}=-e^{-\kappa_{n'}x'}/(2C\sqrt{\kappa_{n'}})$, and

$$G_{nn'}(x,x')=-\frac{\delta_{nn'}e^{-\kappa_n|x-x'|}}{2C\kappa_n}-\frac{S_{nn'}\,e^{-\kappa_nx-\kappa_{n'}x'}}{2C\sqrt{\kappa_n\kappa_{n'}}} .\tag{7}$$

The first term is real and symmetric, so it cancels in $G-G^\dagger$. On the right of (6) the closed components of $\phi_m$ are $S_{nm}e^{-\kappa_nx}/\sqrt{\kappa_n}$. Cancelling the common factors gives

$$-i(S_{cc}-S_{cc}^\dagger)=S_{co}S_{co}^\dagger .\tag{8}$$

Take $n$ closed and $n'$ open. Then

$$G_{nn'}(x,x')=\frac{S_{nn'}e^{-\kappa_nx+ik_{n'}x'}}{2iC\sqrt{\kappa_nk_{n'}}},\qquad G_{n'n}(x',x)=-\frac{S_{n'n}e^{-\kappa_nx+ik_{n'}x'}}{2C\sqrt{\kappa_nk_{n'}}} .$$

Without the common factor $e^{-\kappa_nx}/(2C\sqrt{\kappa_nk_{n'}})$, the left side of (6) is $S_{nn'}e^{ik_{n'}x'}+iS_{n'n}^*e^{-ik_{n'}x'}$. The right side is $S_{nn'}e^{ik_{n'}x'}+(S_{co}S_{oo}^\dagger)_{nn'}e^{-ik_{n'}x'}$. So $S_{co}S_{oo}^\dagger=iS_{oc}^\dagger$, and the Hermitian conjugate, multiplied by $i$, is $S_{oc}=iS_{oo}S_{co}^\dagger$.

Take both open. Without the factor $1/(2C\sqrt{k_nk_{n'}})$, the left side of (6) is

$$\delta_{nn'}\left(e^{ik_n(x-x')}+e^{-ik_n(x-x')}\right)+S_{nn'}e^{i(k_nx+k_{n'}x')}+S_{n'n}^*e^{-i(k_nx+k_{n'}x')} .$$

The right side has the same last two terms, together with $\delta_{nn'}e^{-ik_n(x-x')}+(S_{oo}S_{oo}^\dagger)_{nn'}e^{i(k_nx-k_{n'}x')}$. Hence $S_{oo}S_{oo}^\dagger=1$. With (4), equation (8) becomes the third relation in (2), and the derivation is complete.

## What each derivation assumes

The first works at one energy. It needs a Hermitian $V$ at that energy and a response to every input, but no knowledge of the spectrum, so it still holds if $V$ depends on energy. It sums over outputs and is a statement about delivered flux. The second needs one energy-independent, self-adjoint $H$ with complete scattering states. It sums over inputs and is a statement about the density of states: by (6), $\mathrm{Im}\,S_{nn}$ measures how strongly the propagating states reach into closed channel $n$.

With absorption, $V\to V-iw$ with $w\ge0$, the second argument loses its orthogonal states. The first needs one change: $\mathrm{Im}(\psi^\dagger\nabla^2\psi)=-w|\psi|^2/C$. For input $a_n=1$ in one closed channel, the flux sum becomes $\sum_o|S_{mn}|^2-2\,\mathrm{Im}\,S_{nn}=-\frac1C\int w|\psi|^2$, or

$$2\,\mathrm{Im}\,S_{nn}=\sum_{m\ \rm open}|S_{mn}|^2+\frac1C\int w|\psi|^2 .\tag{9}$$

The self-reflection then no longer fixes the open flux alone. If no channel is open and $w=0$, both arguments make $S_{cc}$ Hermitian, and $\mathrm{Im}\,S_{nn}=0$.

## A solvable case

Let one lead have an open channel 1 and a closed channel 2, and let the scatterer impose $\psi_1'=\alpha\psi_1+\beta\psi_2$ and $\psi_2'=\beta\psi_1+\gamma\psi_2$ at $x=0$, with real constants. Put $\psi_2=e^{\kappa x}+se^{-\kappa x}$ and $\psi_1=ce^{ikx}$, so that $s=S_{22}$. The first condition gives $c=\beta(1+s)/(ik-\alpha)$. The second becomes

$$\kappa(1-s)=M(1+s),\qquad M=\gamma-\frac{\beta^2(\alpha+ik)}{\alpha^2+k^2},$$

so $s=(\kappa-M)/(\kappa+M)$. Multiplying numerator and denominator by $\kappa+M^*$ yields

$$\mathrm{Im}\,s=\frac{-2\kappa\,\mathrm{Im}M}{|\kappa+M|^2}=\frac{2\kappa k\beta^2}{(\alpha^2+k^2)|\kappa+M|^2} .$$

Since $1+s=2\kappa/(\kappa+M)$, the normalized transfer is

$$|S_{12}|^2=\frac k\kappa|c|^2=\frac{4\kappa k\beta^2}{(\alpha^2+k^2)|\kappa+M|^2}=2\,\mathrm{Im}\,s,$$

as (3) requires. Where $\kappa+\mathrm{Re}M=0$, $\mathrm{Im}\,s=2\kappa/|\mathrm{Im}M|$, which grows without limit as $\beta\to0$. The condition then tends to $\kappa=-\gamma$, a bound state of the closed channel. Near threshold, $\kappa\to0$ with $M\ne0$, $s\to-1$ and $\mathrm{Im}\,s$ vanishes in proportion to $\kappa$.

## The decay of a level

Let a level of energy $E$ couple to closed channel $n$ at distance $d$ from the scatterer, through $\tau\chi_n\delta(x-d)$. Eliminating the wire adds $\tau^2G_{nn}(d,d)$ to the level's energy. For coupling so weak that $G$ is constant over the resulting shift and width, the probability decays at the rate $\Gamma/\hbar$, with $\Gamma=-2\tau^2\,\mathrm{Im}\,G_{nn}(d,d)$. From (7),

$$\Gamma=\frac{\tau^2e^{-2\kappa_nd}}{C\kappa_n}\,\mathrm{Im}\,S_{nn}.\tag{10}$$

The open channels receive the same amount. The source sends in $|a_n|^2=\tau^2e^{-2\kappa_nd}/(4C^2\kappa_n)$, and $\hbar$ times the outgoing current is $2C|a_n|^2\sum_o|S_{mn}|^2=4C|a_n|^2\,\mathrm{Im}\,S_{nn}=\Gamma$.

## A wire with an attractive pit

Take an effective mass of 0.067 electron masses, as in GaAs, so that $C=568.65$ meV nm², and a hard-walled wire 30 nm wide. The pit is 30 nm long and 30 meV deep. Its profile is a squared cosine along the wire and a Gaussian of spread 5 nm across it, centred 13 nm from one wall. The first thresholds are 6.24, 24.94 and 56.12 meV. At $E=18$ meV mode 1 is open, with $k_1=0.1438$ nm⁻¹, and mode 2 is closed, with $\kappa_2=0.1105$ nm⁻¹.

The coupled equations for eight modes, solved by Chebyshev collocation, give for mode 2 in the right lead

$$S_{22}=0.35406+0.02464\,i .$$

Twice the imaginary part is 0.04928. The squared amplitudes into mode 1 are 0.02363 on the left and 0.02565 on the right, with sum 0.04928. The self-reflection fixes this sum, but not its division.

For $d=10$ nm and $\tau^2=1$ meV² nm, $e^{-2\kappa_2d}=0.1097$ and $C\kappa_2=62.84$ meV nm, so

$$\Gamma=\frac{0.1097}{62.84}\times0.02464\ \text{meV}=4.30\times10^{-5}\ \text{meV}=0.043\ \mu\text{eV}.$$

The lifetime $\hbar/\Gamma$ is 15 ns. Going from eight to ten modes changes $\Gamma$ by about one part in $10^5$. A finite-difference solution on a two-dimensional grid, with the source included and the current measured in mode 1 of both leads, gives 4.44 and $4.34\times10^{-5}$ meV for spacings of 0.5 and 0.25 nm. Extrapolated with an error quadratic in the spacing, it gives $4.30\times10^{-5}$ meV.

In a scan from 8 to 24.5 meV in steps of 0.1 meV, $\mathrm{Im}\,S_{22}$ has a peak near 19.9 meV. The largest sampled values are 7.19 for $\mathrm{Im}\,S_{22}$ and 7.36 for $|S_{22}|$; the true maxima, between scan points, may be somewhat higher. With mode 1 removed, the pit binds a state at 19.53 meV. With the coupling to mode 1 reduced to one fifth, the peak lies at 19.55 meV. The peak is thus the bound state of the closed modes, made leaky by mode 1.

Adding an absorber of strength $w=1$ meV with the pit's lengthwise profile, at 18 meV, raises $2\,\mathrm{Im}\,S_{22}$ to 0.287. Of this, 0.041 goes to the open channels and 0.246 is absorbed, so reading the whole as delivered flux would overstate it sevenfold.

For a real GaAs wire the computed lifetime is an illustration, not a prediction. The wire's width, which sets the 19 meV gap between the first two thresholds, the pit and the coupling are chosen values, not those of a measured device. The energy lies on the flank of the peak, so small changes matter. With the other settings held, moving $E$ by $\mp k_BT$ at 4 K (0.34 meV) gives 0.029 and 0.069 μeV. A mass 1.2% larger, a rough allowance for nonparabolic bands, gives 0.066 μeV; twice that allowance gives 0.11 μeV. A pit shallower by 3.7 meV, the Coulomb energy of two electrons 30 nm apart at a relative permittivity of about 13, gives 0.018 μeV. Walls about 250 meV high let the wave in by some 1.6 nm on each side. If the 30 nm does not already include this, the effect can be estimated by moving the hard walls outward by that much, which gives 0.25 μeV. Even that understates the sensitivity, because the peak has by then moved past the level's energy. With a widening of about 0.76 nm on each side the peak sits at 18 meV, and (10) gives about 25 μeV, more than five hundred times the value found above. The peak is only about 0.2 meV wide, so $G$ is then no longer quite constant over the level's shift and width, and (10) is too low by roughly a tenth. Real levels also couple to mode 1 directly, and an amplitude of 6% of that to mode 2 would by itself deliver as much current. When both couplings are present their waves interfere, so the two currents do not simply add. Phonon emission, left out here, can also empty the level. These corrections change $S_{22}$, the decay rate or both; relation (3) holds as long as the Schrödinger equation and the leads remain of the kind assumed at the start.
